# Is the Becke-Roussel potential in TB09 the derivative of the Becke-Roussel energy?: test program

```python
"""
Result under test: the Becke-Roussel (BR) potential U used in TB09 is the
Coulomb potential of a model exchange hole, twice the BR energy per electron,
and is NOT the derivative of the BR energy E = 1/2 sum_spin int rho U.
The orbital average of the true derivative operator v is
  vbar = (2/3)U - (5/3) Q eQ/rho - (gamma/3) D eQ/rho + (1/6) Laplacian(eQ).
Symbols (one spin, hartree atomic units): rho density, tau = sum |grad phi|^2,
D = tau - |grad rho|^2/(4 rho), Q = (Laplacian(rho) - 2 gamma D)/6,
e = rho U/2, eQ = de/dQ at fixed rho; x = a*b for a hole of decay constant a
centred at distance b from the reference electron.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf

PI = np.pi
HARTREE_EV = constants.value("Hartree energy in eV")
GAMMA = 0.8


def log_grid(r_min, r_max, n):
    """Radii and volume weights, Gauss-Legendre in ln r."""
    t, w = np.polynomial.legendre.leggauss(n)
    half = 0.5 * np.log(r_max / r_min)
    r = np.exp(np.log(r_min) + half * (t + 1))
    return r, 4 * PI * r**3 * half * w


def fields(r, shells):
    """rho, rho', Laplacian, tau from shells (occupation, l, R, R', R'')."""
    rho = sum(d * R**2 for d, l, R, R1, R2 in shells) / (4 * PI)
    drho = sum(2 * d * R * R1 for d, l, R, R1, R2 in shells) / (4 * PI)
    lap = sum(2 * d * (R1**2 + R * R2 + 2 * R * R1 / r)
              for d, l, R, R1, R2 in shells) / (4 * PI)
    tau = sum(d * (R1**2 + l * (l + 1) * R**2 / r**2)
              for d, l, R, R1, R2 in shells) / (4 * PI)
    return rho, drho, lap, tau


def becke_roussel(rho, drho, lap, tau, gamma):
    """Solve the hole model; return x, b, U, Q, D, eQ, de/drho at fixed Q."""
    D = tau - drho**2 / (4 * rho)
    Q = (lap - 2 * gamma * D) / 6
    y = 3 * Q / (2 * PI**(2 / 3) * rho**(5 / 3))
    lo, hi = np.full_like(y, 1e-12), np.full_like(y, 300.0)
    for _ in range(90):
        mid = 0.5 * (lo + hi)
        below = (mid - 2) * np.exp(2 * mid / 3) / mid < y
        lo, hi = np.where(below, mid, lo), np.where(below, hi, mid)
    x = 0.5 * (lo + hi)
    b = x * np.exp(-x / 3) / (8 * PI * rho)**(1 / 3)
    U = -(1 - np.exp(-x) * (1 + x / 2)) / b
    dh = (np.exp(x / 3) * (1 / (3 * x) - 1 / x**2)
          + np.exp(-2 * x / 3) * (2 / (3 * x) + 1 / 3 + 1 / x**2))
    dy = np.exp(2 * x / 3) * (2 / 3) * (x**2 - 2 * x + 3) / x**2
    eQ = -1.5 * (PI * rho)**(-1 / 3) * dh / dy
    e_rho = 2 * U / 3 - 5 * Q * eQ / (3 * rho)
    return x, b, U, Q, D, eQ, e_rho


def energy(r, vol, shells, gamma, spins):
    f = fields(r, shells)
    return spins * np.sum(vol * 0.5 * f[0] * becke_roussel(*f, gamma)[2])


def averaged_derivative(shell_function, r, gamma):
    """vbar(r); the Laplacian of eQ by a five-point stencil for r*eQ.
    It contains fourth derivatives of the orbitals, so pointwise neon values
    depend on the Gaussian basis: by about 0.015 hartree at 0.1 bohr and by
    up to 0.006 hartree from 0.3 to 2 bohr. Integrals of vbar are stable."""
    f = fields(r, shell_function(r))
    x, b, U, Q, D, eQ, e_rho = becke_roussel(*f, gamma)
    h = 0.004 * r
    second = -30 * r * eQ
    for k, c in ((-2, -1), (-1, 16), (1, 16), (2, -1)):
        rk = r + k * h
        fk = fields(rk, shell_function(rk))
        second = second + c * rk * becke_roussel(*fk, gamma)[5]
    laplacian = second / (12 * h**2) / r
    return e_rho - gamma * D * eQ / (3 * f[0]) + laplacian / 6


def hole_moments(hole, dist, reach, n=80):
    """Norm, Coulomb integral and curvature of a hole density hole(q, cos),
    q measured from a centre at distance dist from the reference electron."""
    t, w = np.polynomial.legendre.leggauss(n)
    t, w = 0.5 * (t + 1), 0.5 * w

    def sphere_average(s):
        s = np.atleast_1d(s)[:, None]
        low, high = abs(dist - s), dist + s
        q = low + (high - low) * t
        cosine = (dist**2 + q**2 - s**2) / (2 * dist * q)
        total = np.sum(w * hole(q, cosine) * q, axis=1)
        return total * ((high - low) / (2 * dist * s))[:, 0]

    norm = coulomb = 0.0
    for start, length in ((0.0, dist), (dist, reach)):
        s = start + length * t
        avg = sphere_average(s)
        norm += np.sum(4 * PI * s**2 * avg * w) * length
        coulomb += np.sum(4 * PI * s * avg * w) * length
    top = float(hole(np.array(dist), 1.0))
    s = 0.01 * dist
    c1 = (sphere_average(s)[0] - top) / s**2
    c2 = (sphere_average(s / 2)[0] - top) / (s / 2)**2
    return norm, coulomb, (4 * c2 - c1) / 3


# ---------------- neon, restricted Hartree-Fock ----------------
basis = [[0, [0.10 * 2.2**k, 1.0]] for k in range(18)]
basis += [[1, [0.08 * 2.2**k, 1.0]] for k in range(12)]
mol = gto.M(atom="Ne 0 0 0", basis={"Ne": basis}, verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
exchange_matrix = -0.5 * mf.get_k(mol, dm)
Ex_exact = 0.5 * np.sum(dm * exchange_matrix)
fock = [mf.mo_coeff[:, i] @ exchange_matrix @ mf.mo_coeff[:, i]
        for i in range(3)]

ao_start = mol.ao_loc_nr()
radial_data = []
for mo, l, deg in ((0, 0, 1), (1, 0, 1), (2, 1, 3)):
    ids = [i for i in range(mol.nbas) if mol.bas_angular(i) == l]
    expo = np.array([mol.bas_exp(i)[0] for i in ids])
    block = np.array([mf.mo_coeff[ao_start[i]:ao_start[i + 1], mo]
                      for i in ids])
    direction = block[np.argmax(np.linalg.norm(block, axis=1))]
    direction = direction / np.linalg.norm(direction)
    norms = np.array([gto.gto_norm(l, a) for a in expo])
    radial_data.append((deg, l, expo, (block @ direction) * norms))


def neon(r):
    rr = np.asarray(r)[..., None]
    out = []
    for deg, l, a, c in radial_data:
        P = c * np.exp(-a * rr**2) * (rr if l == 1 else 1.0)
        u = l / rr - 2 * a * rr
        out.append((deg, l, P.sum(-1), (u * P).sum(-1),
                    ((u**2 - l / rr**2 - 2 * a) * P).sum(-1)))
    return out


r, vol = log_grid(1e-4, 12.0, 500)
shells = neon(r)
for d, l, R, R1, R2 in shells:
    assert abs(np.sum(vol * R**2) / (4 * PI) - 1) < 1e-6
f = fields(r, shells)
rho, drho, lap, tau = f
x, b, U, Q, D, eQ, e_rho = becke_roussel(*f, GAMMA)
E = energy(r, vol, shells, GAMMA, 2)
vbar = averaged_derivative(neon, r, GAMMA)


def neon_hole(r_ref):
    ref = neon(np.array(r_ref))
    density = float(fields(r_ref, ref)[0])

    def hole(q, cosine):
        amplitude = sum(d * R0 * s[2] * (cosine if l == 1 else 1.0)
                        for (d, l, R0, _, _), s in zip(ref, neon(q)))
        return (amplitude / (4 * PI))**2 / density
    return hole


# The model hole: norm, potential and curvature by direct quadrature.
r_test = np.array([0.5])
f_test = fields(r_test, neon(r_test))
m = [float(v[0]) for v in becke_roussel(*f_test, GAMMA)]
a_test = m[0] / m[1]
norm_br, coul_br, curv_br = hole_moments(
    lambda q, c: a_test**3 * np.exp(-a_test * q) / (8 * PI),
    m[1], 40 / a_test)
rho_test = float(f_test[0][0])
assert abs(norm_br - 1) < 1e-6 and abs(coul_br + m[2]) < 1e-6
assert abs(curv_br - m[3]) < 1e-4 * (abs(m[3]) + rho_test)
# The true exchange hole has the curvature Q with gamma = 1.
norm_x, coul_x, curv_x = hole_moments(neon_hole(0.5), 0.5, 10.0)
Q_one = float(becke_roussel(*f_test, 1.0)[3][0])
assert abs(norm_x - 1) < 1e-4
assert abs(curv_x - Q_one) < 1e-3 * (abs(Q_one) + rho_test)
# Half the density-weighted exact hole potential is the exchange energy.
rc, volc = log_grid(1e-3, 10.0, 40)
slater = np.array([-hole_moments(neon_hole(s), s, 10.0)[1] for s in rc])
Ex_from_hole = np.sum(volc * fields(rc, neon(rc))[0] * slater)
assert abs(Ex_from_hole / Ex_exact - 1) < 1e-3

# Occupation derivatives of E against the orbital matrix elements of v.
step = 1e-4
names = ("1s", "2s", "2p")
mean_U, mean_v = [], []
for i, (d, l, R, R1, R2) in enumerate(shells):
    p, dp, lp, tp = fields(r, [(1, l, R, R1, R2)])
    dD = tp - drho * dp / (2 * rho) + drho**2 * p / (4 * rho**2)
    mean_U.append(np.sum(vol * U * p))
    mean_v.append(np.sum(vol * (e_rho * p + eQ * (lp - 2 * GAMMA * dD) / 6)))
    shifted = []
    for sign in (1, -1):
        trial = list(shells)
        trial[i] = (d * (1 + sign * step), l, R, R1, R2)
        shifted.append(energy(r, vol, trial, GAMMA, 2))
    slope = (shifted[0] - shifted[1]) / (2 * step)
    assert abs(slope / (2 * d * mean_v[i]) - 1) < 1e-6
sum_v = sum(2 * s[0] * v for s, v in zip(shells, mean_v))
sum_U = sum(2 * s[0] * v for s, v in zip(shells, mean_U))
sum_fock = sum(2 * s[0] * v for s, v in zip(shells, fock))
QeQ = 2 * np.sum(vol * Q * eQ)
assert abs(sum_v - (4 * E / 3 - 2 * QeQ / 3)) < 1e-6 * abs(E)
assert abs(2 * np.sum(vol * rho * vbar) - sum_v) < 1e-4 * abs(E)
assert abs(sum_fock - 2 * Ex_exact) < 1e-6
assert abs(sum_v / sum_U - 1) > 0.1

# Local trial: every orbital multiplied by 1 + t exp(-r^2).
bump = np.exp(-r**2)
bump1, bump2 = -2 * r * bump, (4 * r**2 - 2) * bump


def deformed(t):
    g = 1 + t * bump
    return [(d, l, g * R, g * R1 + t * bump1 * R,
             g * R2 + 2 * t * bump1 * R1 + t * bump2 * R)
            for d, l, R, R1, R2 in shells]


slope_true = (energy(r, vol, deformed(step), GAMMA, 2)
              - energy(r, vol, deformed(-step), GAMMA, 2)) / (2 * step)
slope_vbar = 4 * np.sum(vol * bump * rho * vbar)
slope_U = 4 * np.sum(vol * bump * rho * U)
assert abs(slope_vbar / slope_true - 1) < 1e-4
assert abs(slope_U / slope_true - 1) > 0.1

# Coordinate scaling of E, and the virial relation that U violates.
lam = 1.1
scaled = [(d, l, lam**1.5 * R, lam**2.5 * R1, lam**3.5 * R2)
          for d, l, R, R1, R2 in neon(lam * r)]
assert abs(energy(r, vol, scaled, GAMMA, 2) / (lam * E) - 1) < 1e-6
virial_U = 2 * np.sum(vol * (3 * rho + r * drho) * U)
assert abs(virial_U - E) > 0.02 * abs(E)

# gamma = 1 for comparison.
E_one = energy(r, vol, shells, 1.0, 2)
sum_v_one = 2 * np.sum(vol * rho * averaged_derivative(neon, r, 1.0))


# ---------------- hydrogen: BR energy and U are exact ----------------
def hydrogen(s):
    R = 2 * np.exp(-s)
    return [(1, 0, R, -R, R)]


rh, volh = log_grid(1e-4, 30.0, 400)
fh = fields(rh, hydrogen(rh))
U_h = becke_roussel(*fh, GAMMA)[2]
assert np.max(abs(U_h + (1 - (1 + rh) * np.exp(-2 * rh)) / rh)) < 1e-7
E_h = energy(rh, volh, hydrogen(rh), GAMMA, 1)
assert abs(E_h + 5 / 16) < 1e-7
vbar_h = averaged_derivative(hydrogen, rh, GAMMA)
mean_v_h = np.sum(volh * fh[0] * vbar_h)
mean_U_h = np.sum(volh * fh[0] * U_h)
e_plus, e_minus = [energy(rh, volh, [(1 + t,) + hydrogen(rh)[0][1:]],
                          GAMMA, 1) for t in (step, -step)]
assert abs((e_plus - e_minus) / (2 * step) - mean_v_h) < 1e-5
assert abs(mean_v_h - mean_U_h) > 0.01
mean_v_h_one = np.sum(volh * fh[0] * averaged_derivative(hydrogen, rh, 1.0))
assert abs(mean_v_h_one - mean_v_h) < 1e-6
far = np.array([50.0, 100.0])
tail = far * averaged_derivative(hydrogen, far, GAMMA)
tail_limit = 2 * tail[1] - tail[0]
assert abs(tail_limit + 0.25) < 5e-4

# ---------------- uniform gas, Fermi wave number 1 ----------------
kF = 1.0
rho_u = np.array([kF**3 / (6 * PI**2)])
zero = np.zeros(1)
gas = becke_roussel(rho_u, zero, zero, 0.6 * kF**2 * rho_u, GAMMA)
U_u, eQ_u, er_u = float(gas[2][0]), float(gas[5][0]), float(gas[6][0])
v_fermi = er_u - GAMMA * kF**2 * eQ_u / 3
v_mean = er_u - GAMMA * 0.6 * kF**2 * eQ_u / 3


def gas_energy_density(n):
    k = (6 * PI**2 * n)**(1 / 3)
    return float((0.5 * n * becke_roussel(n, zero, zero, 0.6 * k**2 * n,
                                         GAMMA)[2])[0])


dn = 1e-4 * rho_u
slope_gas = (gas_energy_density(rho_u + dn)
             - gas_energy_density(rho_u - dn)) / (2 * float(dn[0]))
assert abs(v_fermi - slope_gas) < 1e-6
assert abs(v_fermi - 2 * U_u / 3) < 1e-9
assert abs(U_u / (-1.5 * kF / PI) - 1) < 0.005
bj_u = np.sqrt(5 / 12) * np.sqrt(0.6 * kF**2) / PI
assert abs(U_u + bj_u + kF / PI) < 0.005

# ---------------- printed results ----------------
print("Atomic units: energies and potentials in hartree, r in bohr")
print(f"gamma (main results) = {GAMMA}")
print(f"Ne RHF total energy = {mf.e_tot:.5f} hartree")
print(f"Ne exact exchange energy = {Ex_exact:.4f} hartree")
print(f"Ne exchange from exact-hole quadrature = {Ex_from_hole:.4f} hartree")
print(f"Ne BR exchange energy = {E:.4f} hartree = {E*HARTREE_EV:.2f} eV")
print(f"Model hole at r=0.5: x = {m[0]:.4f}, b = {m[1]:.4f} bohr")
print(f"  spin density = {rho_test:.5f}, Q = {m[3]:.5f} (a.u.)")
print(f"  norm = {norm_br:.6f}, -Coulomb integral = {-coul_br:.5f} hartree")
print(f"  U from formula = {m[2]:.5f} hartree")
print(f"  true hole curvature = {curv_x:.5f}, Q(gamma=1) = {Q_one:.5f}")
print("Ne potentials (hartree): r, U/2, U, vbar (basis-sensitive), exact Slater, TB09 c=1")
table_r = np.array([0.05, 0.1, 0.2, 0.3, 0.5, 1.0, 2.0, 3.0])
ft = fields(table_r, neon(table_r))
Ut = becke_roussel(*ft, GAMMA)[2]
vt = averaged_derivative(neon, table_r, GAMMA)
tb = Ut + np.sqrt(5 / 12) * np.sqrt(ft[3] / ft[0]) / PI
for i, s in enumerate(table_r):
    exact = -hole_moments(neon_hole(s), s, 10.0)[1]
    print(f"  {s:4.2f} {Ut[i]/2:8.4f} {Ut[i]:8.4f} {vt[i]:8.4f}"
          f" {exact:8.4f} {tb[i]:8.4f}")
print("Ne orbital means (hartree): shell, U, BR derivative, Fock exchange")
for n, u, v, k in zip(names, mean_U, mean_v, fock):
    print(f"  {n} {u:9.4f} {v:9.4f} {k:9.4f}")
gap = mean_v[2] - mean_U[2]
print(f"2p: derivative minus U = {gap:.4f} hartree = {gap*HARTREE_EV:.2f} eV")
print(f"Sum over electrons of U = {sum_U:.4f} hartree")
print(f"Sum over electrons of derivative = {sum_v:.4f} hartree")
print(f"Ratios to E: U {sum_U/E:.4f}, derivative {sum_v/E:.4f}")
print(f"Spin-summed integral of Q*eQ = {QeQ:.4f} hartree")
print(f"Trial slope of E, finite difference = {slope_true:.4f} hartree")
print(f"  predicted by vbar = {slope_vbar:.4f} hartree")
print(f"  predicted by U = {slope_U:.4f} hartree")
print(f"Virial integral with U = {virial_U:.4f} hartree (E = {E:.4f})")
print(f"gamma=1: E = {E_one:.4f}, derivative sum = {sum_v_one:.4f} hartree")
print(f"H atom: BR energy = {E_h:.6f} hartree")
print(f"H atom: mean U = {mean_U_h:.5f}, mean derivative = {mean_v_h:.5f}")
print(f"H atom: r*vbar extrapolated to large r = {tail_limit:.4f}")
print(f"Uniform gas, kF = {kF} per bohr: U = {U_u:.5f} hartree")
print(f"  exact Slater potential = {-1.5*kF/PI:.5f} hartree")
print(f"  BR derivative at kF = {v_fermi:.5f}, mean = {v_mean:.5f} hartree")
print(f"  second TB09 term (c=1) = {bj_u:.5f} hartree")
print(f"  U + second term = {U_u+bj_u:.5f}, -kF/pi = {-kF/PI:.5f} hartree")
print(f"  derivative at kF + second term = {v_fermi+bj_u:.5f} hartree")
print("done: every assertion held")
```

Printed output:

```
Atomic units: energies and potentials in hartree, r in bohr
gamma (main results) = 0.8
Ne RHF total energy = -128.54683 hartree
Ne exact exchange energy = -12.1083 hartree
Ne exchange from exact-hole quadrature = -12.1083 hartree
Ne BR exchange energy = -12.3249 hartree = -335.38 eV
Model hole at r=0.5: x = 1.0037, b = 0.2344 bohr
  spin density = 1.14467, Q = -3.47164 (a.u.)
  norm = 1.000000, -Coulomb integral = -1.91766 hartree
  U from formula = -1.91766 hartree
  true hole curvature = -4.02202, Q(gamma=1) = -4.02202
Ne potentials (hartree): r, U/2, U, vbar (basis-sensitive), exact Slater, TB09 c=1
  0.05  -4.4462  -8.8923  -7.6205  -8.8236  -6.8301
  0.10  -3.6252  -7.2504  -4.6182  -7.1938  -5.1954
  0.20  -2.3152  -4.6305  -2.8060  -4.4476  -2.6677
  0.30  -1.4689  -2.9378  -2.5183  -2.6135  -1.4761
  0.50  -0.9588  -1.9177  -1.5771  -1.8777  -1.3072
  1.00  -0.6683  -1.3367  -0.8189  -1.3458  -0.8991
  2.00  -0.3099  -0.6199  -0.2991  -0.6295  -0.2609
  3.00  -0.1853  -0.3706  -0.1509  -0.3760  -0.0516
Ne orbital means (hartree): shell, U, BR derivative, Fock exchange
  1s   -6.0032   -4.1568   -6.2214
  2s   -1.6432   -1.1089   -1.7240
  2p   -1.5595   -0.9885   -1.3877
2p: derivative minus U = 0.5710 hartree = 15.54 eV
Sum over electrons of U = -24.6498 hartree
Sum over electrons of derivative = -16.4625 hartree
Ratios to E: U 2.0000, derivative 1.3357
Spin-summed integral of Q*eQ = 0.0439 hartree
Trial slope of E, finite difference = -26.1992 hartree
  predicted by vbar = -26.1992 hartree
  predicted by U = -38.4537 hartree
Virial integral with U = -15.6564 hartree (E = -12.3249)
gamma=1: E = -12.1877, derivative sum = -16.3416 hartree
H atom: BR energy = -0.312500 hartree
H atom: mean U = -0.62500, mean derivative = -0.41144
H atom: r*vbar extrapolated to large r = -0.2499
Uniform gas, kF = 1.0 per bohr: U = -0.47727 hartree
  exact Slater potential = -0.47746 hartree
  BR derivative at kF = -0.31818, mean = -0.33536 hartree
  second TB09 term (c=1) = 0.15915 hartree
  U + second term = -0.31812, -kF/pi = -0.31831 hartree
  derivative at kF + second term = -0.15903 hartree
done: every assertion held
```
